# When a Kirkendall marker plane attracts, and how several can coexist: verification in Python

```python
"""
Marker (Kirkendall) planes in a binary single-phase diffusion couple.
Result under test: with lam = x/sqrt(t) and lattice velocity v = w(lam)/sqrt(t),
marker planes are the roots of w = lam/2 (v = x/(2t)).  With g = dw/dlam there,
distances between markers close to the plane vary as t**g, and the plane
attracts in lam when g < 1/2.
At every root
    g = y'^2 * D_A*D_B/D * d ln(D_B/D_A)/dy,   D = (1-y)*D_B + y*D_A.
Symbols: y volume fraction of B; y' = dy/dlam; D_A, D_B intrinsic diffusivities;
D interdiffusion coefficient; log_ratio(y) = ln(D_B/D_A).
Calculations use a unit diffusivity D0 = 1; lam is then x/sqrt(D0*t).
"""
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import erf, erfc

LAM_MAX = 16.0


def constant_D(y):
    return 1.0 + 0.0 * y


def intrinsic(y, log_ratio, D_inter):
    """Intrinsic pair having the given ratio and interdiffusion coefficient."""
    ratio = np.exp(log_ratio(y))
    D_A = D_inter(y) / ((1 - y) * ratio + y)
    return D_A, ratio * D_A


def similarity(D_inter, y_left=0.0, y_right=1.0, points=6400):
    """Solve (D y')' = -lam*y'/2 by iterating its integrated form."""
    lam = np.linspace(-LAM_MAX, LAM_MAX, points)
    y = y_left + (y_right - y_left) * 0.5 * (1 + erf(lam / 2))
    for _ in range(100):
        D = D_inter(y)
        power = cumulative_trapezoid(lam / (2 * D), lam, initial=0)
        f = np.exp(-(power - power.min())) / D
        F = cumulative_trapezoid(f, lam, initial=0)
        new = y_left + (y_right - y_left) * F / F[-1]
        change = np.max(np.abs(new - y))
        y = 0.5 * (y + new)
    assert change < 1e-9
    return lam, y, (y_right - y_left) * f / F[-1]


def velocity(solution, log_ratio, D_inter):
    lam, y, slope = solution
    D_A, D_B = intrinsic(y, log_ratio, D_inter)
    return CubicSpline(lam, (D_B - D_A) * slope)


def find_planes(solution, log_ratio, D_inter):
    """Roots of w = lam/2, with g by differentiation and by the formula."""
    lam, y, slope = solution
    w = velocity(solution, log_ratio, D_inter)
    excess = w(lam) - lam / 2
    y_of, slope_of = CubicSpline(lam, y), CubicSpline(lam, slope)
    found = []
    for i in np.where(excess[:-1] * excess[1:] < 0)[0]:
        root = brentq(lambda s: float(w(s)) - s / 2, lam[i], lam[i + 1],
                      xtol=1e-13)
        yr, sr = float(y_of(root)), float(slope_of(root))
        D_A, D_B = intrinsic(yr, log_ratio, D_inter)
        step = 1e-5
        rise = (log_ratio(yr + step) - log_ratio(yr - step)) / (2 * step)
        g_formula = sr**2 * D_A * D_B / D_inter(yr) * rise
        found.append(dict(lam=root, y=yr, slope=sr, D_A=D_A, D_B=D_B,
                          rise=rise, g=float(w(root, 1)), g_formula=g_formula))
    return found


def flow(w, lam_start, log_times):
    """Marker law d lam / d ln t = w(lam) - lam/2."""
    def rate(_, s):
        inside = np.abs(s) < LAM_MAX
        return np.where(inside, w(np.clip(s, -LAM_MAX, LAM_MAX)), 0.0) - s / 2
    out = solve_ivp(rate, (log_times[0], log_times[-1]),
                    np.atleast_1d(lam_start), t_eval=log_times,
                    rtol=1e-9, atol=1e-11)
    assert out.success
    return out.y


def marker_path(w, x0, D0, times):
    """Position of a marker that rests at x0 until diffusion reaches it."""
    t0 = (x0 / LAM_MAX)**2 / D0
    grid = np.log(np.concatenate(([t0], times)))
    lam = flow(w, np.sign(x0) * LAM_MAX, grid)[0, 1:]
    return lam * np.sqrt(D0 * np.asarray(times))


def lattice_simulation(solution, log_ratio, D_inter, t_end):
    """Cells fixed to the lattice exchange A and B by intrinsic fluxes only.
    Cell faces are markers; their positions follow from the cell contents."""
    lam, y, _ = solution
    faces = 0.5 * np.sinh(np.linspace(-5.19, 5.19, 417))
    width = np.diff(faces)
    middle = 0.5 * (faces[1:] + faces[:-1])
    y_start = np.interp(middle, lam, y)
    state = np.empty(2 * len(width))
    state[0::2], state[1::2] = (1 - y_start) * width, y_start * width

    def rate(_, s):
        h = s[0::2] + s[1::2]
        yc = s[1::2] / h
        gradient = 2 * np.diff(yc) / (h[1:] + h[:-1])
        D_A, D_B = intrinsic(0.5 * (yc[1:] + yc[:-1]), log_ratio, D_inter)
        out = np.empty_like(s)
        out[0::2] = -np.diff(np.concatenate(([0], D_A * gradient, [0])))
        out[1::2] = -np.diff(np.concatenate(([0], -D_B * gradient, [0])))
        return out

    run = solve_ivp(rate, (1.0, t_end), state, method="LSODA", t_eval=[t_end],
                    rtol=1e-7, atol=1e-10, lband=3, uband=3)
    assert run.success
    end = run.y[:, -1]
    h_end = end[0::2] + end[1::2]
    faces_end = faces[0] + np.concatenate(([0], np.cumsum(h_end)))
    return faces, middle, width, faces_end, h_end, end[1::2] / h_end


def sine_law(y):
    return -2.5 * np.sin(2 * np.pi * y)


def linear_law(y):
    return 8.0 * (y - 0.5)


# --- similarity solver against the error-function profile
base = similarity(constant_D)
assert np.max(np.abs(base[1] - 0.5 * (1 + erf(base[0] / 2)))) < 1e-5

# --- lattice-cell simulation against marker law, profile and exponent g
t_end = 16.0
varying_D = lambda y: np.exp(0.8 * (y - 0.5))
shifted_law = lambda y: 0.3 - 2.5 * np.sin(2 * np.pi * y)
simulation_errors = []
for law, D_inter in ((sine_law, constant_D), (shifted_law, varying_D)):
    sol = similarity(D_inter)
    w_case = velocity(sol, law, D_inter)
    faces, middle, width, faces_end, h_end, y_end = lattice_simulation(
        sol, law, D_inter, t_end)
    predicted = flow(w_case, faces, np.array([0.0, np.log(t_end)]))[:, -1]
    marker_error = np.max(np.abs(faces_end / np.sqrt(t_end) - predicted))
    middle_end = 0.5 * (faces_end[1:] + faces_end[:-1]) / np.sqrt(t_end)
    profile_error = np.max(np.abs(y_end - np.interp(middle_end, sol[0], sol[1])))
    stretch = np.log(h_end / width) / np.log(t_end)
    case_planes = find_planes(sol, law, D_inter)
    g_error = max(abs(np.interp(p["lam"], middle, stretch) - p["g_formula"])
                  for p in case_planes)
    # tolerances cover the finite cell size of the simulation
    assert len(case_planes) == 3
    assert marker_error < 0.02 and profile_error < 0.005 and g_error < 0.03
    simulation_errors.append((marker_error, profile_error, g_error))

# --- gradient identity, alternation and one-plane rule on varied couples
rng = np.random.default_rng(7)
worst_identity, several, falling, roots_tested = 0.0, 0, 0, 0
for case in range(40):
    c0, c1 = rng.uniform(-1.5, 1.5), rng.uniform(-8, 8)
    c2 = 0.0 if case % 2 == 0 else rng.uniform(-3, 3)
    q, p = rng.uniform(-1, 1), rng.uniform(-0.3, 0.3)
    law = lambda y: c0 + c1 * (y - 0.5) + c2 * np.sin(2 * np.pi * y)
    D_inter = lambda y: np.exp(q * (y - 0.5) + p * np.sin(2 * np.pi * y))
    ends = (0.0, 1.0) if case % 4 < 2 else (1.0, 0.0)
    found = find_planes(similarity(D_inter, *ends), law, D_inter)
    assert len(found) % 2 == 1
    for k, plane in enumerate(found):
        assert (plane["g"] < 0.5) == (k % 2 == 0)
        worst_identity = max(worst_identity, abs(plane["g"] - plane["g_formula"]))
    roots_tested += len(found)
    several += len(found) > 1
    if np.all(np.diff(law(np.linspace(0, 1, 400))) <= 0):
        falling += 1
        assert len(found) == 1
assert worst_identity < 5e-4 and several > 0 and falling > 0

# --- threshold slope 2*pi/span^2 for a symmetric couple with constant D
thresholds = {}
for span in (1.0, 0.5):
    sol = similarity(constant_D, 0.5 - span / 2, 0.5 + span / 2)
    critical = 2 * np.pi / span**2
    counts = [len(find_planes(sol, lambda y: f * critical * (y - 0.5), constant_D))
              for f in (0.97, 1.03)]
    assert counts == [1, 3]
    thresholds[span] = critical

# --- five planes: markers from either side reach only the outermost ones
five_law = lambda y: -4.0 * np.sin(4 * np.pi * (y - 0.5))
five = find_planes(base, five_law, constant_D)
assert len(five) == 5 and sum(p["g"] < 0.5 for p in five) == 3
w_five = velocity(base, five_law, constant_D)
for x0, target in ((1e-4, five[-1]), (-1e-4, five[0])):
    assert abs(marker_path(w_five, x0, 1.0, [1.0])[0] - target["lam"]) < 0.01

# --- worked example, lengths in um and times in h
D_cm2_s = 1e-10
D0 = D_cm2_s * 1e8 * 3600
t_h = 100.0
length = np.sqrt(D0 * t_h)
planes = find_planes(base, sine_law, constant_D)
w = velocity(base, sine_law, constant_D)
assert len(planes) == 3 and planes[0]["g"] < 0 and planes[2]["g"] < 0
coarse = find_planes(similarity(constant_D, points=3200), sine_law, constant_D)
grid_shift = abs(coarse[2]["lam"] - planes[2]["lam"]) * length
assert grid_shift < 0.01
times = np.array([1.0, 10.0, 50.0, 100.0])
near, far = (marker_path(w, x0, D0, times) for x0 in (1.0, 2.0))
left = marker_path(w, -1.0, D0, times)
gap = far - near
x_right = planes[2]["lam"] * length
assert abs(near[-1] / x_right - 1) < 0.02
assert abs(left[-1] / (planes[0]["lam"] * length) - 1) < 0.02
gap_exponent = np.log(gap[3] / gap[2]) / np.log(times[3] / times[2])
assert gap[3] < gap[1] and abs(gap_exponent - planes[2]["g"]) < 0.03

# --- attracting planes with a positive velocity gradient
linear = find_planes(base, linear_law, constant_D)
assert len(linear) == 3 and 0 < linear[2]["g"] < 0.5 < linear[1]["g"]
w_linear = velocity(base, linear_law, constant_D)
lin_near, lin_far = (marker_path(w_linear, x0, D0, times) for x0 in (1.0, 2.0))
lin_gap = lin_far - lin_near
assert lin_gap[3] > lin_gap[1]
assert lin_gap[3] / np.sqrt(times[3]) < lin_gap[1] / np.sqrt(times[1])

# --- sizes of neglected effects
dislocations_um2 = 1.0          # 1e8 per cm2, rough
steepest = np.max(np.abs(w(base[0], 1)))
supersaturation = steepest / (dislocations_um2 * D0 * t_h)
sink_layer = 2 * length * np.max(w(base[0]))
pore_share = 0.05
volume_ratio = 1.1
mole_fraction = lambda y: y / (y + volume_ratio * (1 - y))
unequal = find_planes(base, lambda y: sine_law(mole_fraction(y)), constant_D)
assert len(unequal) == 3
half_thickness = 1000.0
end_change = 0.5 * erfc(half_thickness / (2 * length))
T, dT, activation = 1300.0, 10.0, 2.8     # rough values, K, K, eV
k_eV = constants.k / constants.e
x_change = np.exp(0.5 * activation / k_eV * (1 / T - 1 / (T + dT))) - 1

print(f"Interdiffusion coefficient: {D_cm2_s:.1e} cm2/s = {D0:.1f} um2/h")
print(f"Anneal time {t_h:.0f} h, sqrt(D t) = {length:.2f} um")
print(f"Largest D_B/D_A in sine law: {np.exp(2.5):.2f}")
for name, p in zip(("left", "middle", "right"), planes):
    print(f"Sine law, {name} plane: x = {p['lam'] * length:.2f} um, "
          f"y = {p['y']:.4f}, g = {p['g']:.4f}")
p = planes[2]
print(f"Right plane: x/sqrt(D t) = {p['lam']:.4f}, "
      f"sqrt(D) dy/dlam = {p['slope']:.4f}")
print(f"Right plane: D_A/D = {p['D_A']:.4f}, D_B/D = {p['D_B']:.4f}, "
      f"d ln(D_B/D_A)/dy = {p['rise']:.3f}")
print(f"Right plane: g from formula = {p['g_formula']:.4f}")
print(f"Right plane velocity at 100 h: {x_right / (2 * t_h):.4f} um/h")
for x in (0, 20, 40, 60, 80, 100, 120):
    v = float(w(x / length)) * np.sqrt(D0 / t_h)
    print(f"x = {x:3d} um: v = {v:.4f} um/h, x/(2t) = {x / (2 * t_h):.4f} um/h")
for i, t in enumerate(times):
    print(f"t = {t:5.0f} h: markers from -1, 1, 2 um at {left[i]:.3f}, "
          f"{near[i]:.3f}, {far[i]:.3f} um; gap of last two {gap[i]:.4f} um")
print(f"Gap exponent between 50 and 100 h: {gap_exponent:.4f}")
for name, q in zip(("left", "middle", "right"), linear):
    print(f"Linear law, {name} plane: x = {q['lam'] * length:.2f} um, "
          f"y = {q['y']:.4f}, g = {q['g']:.4f}")
print(f"Linear law, markers from 1 and 2 um: gap at 10 h {lin_gap[1]:.3f} um, "
      f"at 100 h {lin_gap[3]:.3f} um")
print(f"Linear law, gap/sqrt(D t): at 10 h {lin_gap[1] / np.sqrt(D0 * 10):.4f}, "
      f"at 100 h {lin_gap[3] / length:.4f}")
print(f"Linear law, marker from 1 um at 100 h: {lin_near[3]:.2f} um")
for span, critical in thresholds.items():
    print(f"Threshold slope of ln(D_B/D_A) for span {span}: {critical:.3f}")
print("Five-plane couple, x/sqrt(D t): "
      + ", ".join(f"{q['lam']:.3f}" for q in five))
for name, e in zip(("constant D", "varying D"), simulation_errors):
    print(f"Lattice simulation, {name}: largest error in x/sqrt(D0 t) {e[0]:.1e}, "
          f"in y {e[1]:.1e}, in g {e[2]:.1e}")
print(f"Varied couples: 40, roots {roots_tested}, with several planes {several}, "
      f"with falling ratio {falling}")
print(f"Largest error of gradient identity: {worst_identity:.1e}")
print(f"Shift of right plane on halving the grid: {grid_shift:.1e} um")
print(f"Largest |dw/dlam| on the curve: {steepest:.3f}")
print(f"Largest relative vacancy imbalance (a shortage, at the centre) at 1e8 dislocations/cm2: "
      f"{supersaturation:.1e}")
print(f"Lattice removed on each outer side: {sink_layer:.1f} um; pore layer if "
      f"{100 * pore_share:.0f} % condenses: {pore_share * sink_layer:.2f} um")
print(f"Planes for V_B/V_A = {volume_ratio}, law in mole fraction: "
      + ", ".join(f"{q['lam'] * length:.2f}" for q in unequal) + " um")
print(f"Composition change {half_thickness:.0f} um from the joint: {end_change:.1e}")
print(f"Plane shift for +{dT:.0f} K at {T:.0f} K, {activation} eV: "
      f"{100 * x_change:.1f} %")
print("checks complete")
```

Printed output:

```
Interdiffusion coefficient: 1.0e-10 cm2/s = 36.0 um2/h
Anneal time 100 h, sqrt(D t) = 60.00 um
Largest D_B/D_A in sine law: 12.18
Sine law, left plane: x = -76.17 um, y = 0.1847, g = -0.3156
Sine law, middle plane: x = 0.00 um, y = 0.5000, g = 1.2500
Sine law, right plane: x = 76.17 um, y = 0.8153, g = -0.3156
Right plane: x/sqrt(D t) = 1.2694, sqrt(D) dy/dlam = 0.1886
Right plane: D_A/D = 0.3783, D_B/D = 3.7446, d ln(D_B/D_A)/dy = -6.266
Right plane: g from formula = -0.3156
Right plane velocity at 100 h: 0.3808 um/h
x =   0 um: v = -0.0000 um/h, x/(2t) = 0.0000 um/h
x =  20 um: v = 0.2217 um/h, x/(2t) = 0.1000 um/h
x =  40 um: v = 0.3492 um/h, x/(2t) = 0.2000 um/h
x =  60 um: v = 0.3998 um/h, x/(2t) = 0.3000 um/h
x =  80 um: v = 0.3669 um/h, x/(2t) = 0.4000 um/h
x = 100 um: v = 0.2472 um/h, x/(2t) = 0.5000 um/h
x = 120 um: v = 0.1201 um/h, x/(2t) = 0.6000 um/h
t =     1 h: markers from -1, 1, 2 um at -7.668, 7.668, 7.778 um; gap of last two 0.1102 um
t =    10 h: markers from -1, 1, 2 um at -24.111, 24.111, 24.163 um; gap of last two 0.0518 um
t =    50 h: markers from -1, 1, 2 um at -53.873, 53.873, 53.904 um; gap of last two 0.0311 um
t =   100 h: markers from -1, 1, 2 um at -76.179, 76.179, 76.204 um; gap of last two 0.0250 um
Gap exponent between 50 and 100 h: -0.3164
Linear law, left plane: x = -99.72 um, y = 0.1200, g = 0.2914
Linear law, middle plane: x = 0.00 um, y = 0.5000, g = 0.6366
Linear law, right plane: x = 99.72 um, y = 0.8800, g = 0.2914
Linear law, markers from 1 and 2 um: gap at 10 h 0.951 um, at 100 h 1.689 um
Linear law, gap/sqrt(D t): at 10 h 0.0501, at 100 h 0.0282
Linear law, marker from 1 um at 100 h: 104.35 um
Threshold slope of ln(D_B/D_A) for span 1.0: 6.283
Threshold slope of ln(D_B/D_A) for span 0.5: 25.133
Five-plane couple, x/sqrt(D t): -1.922, -1.158, 0.000, 1.158, 1.922
Lattice simulation, constant D: largest error in x/sqrt(D0 t) 1.9e-03, in y 2.9e-05, in g 7.5e-03
Lattice simulation, varying D: largest error in x/sqrt(D0 t) 2.8e-03, in y 4.5e-05, in g 1.9e-03
Varied couples: 40, roots 54, with several planes 7, with falling ratio 8
Largest error of gradient identity: 6.1e-06
Shift of right plane on halving the grid: 2.6e-05 um
Largest |dw/dlam| on the curve: 1.250
Largest relative vacancy imbalance (a shortage, at the centre) at 1e8 dislocations/cm2: 3.5e-04
Lattice removed on each outer side: 80.2 um; pore layer if 5 % condenses: 4.01 um
Planes for V_B/V_A = 1.1, law in mole fraction: -74.35, 8.45, 77.88 um
Composition change 1000 um from the joint: 2.3e-32
Plane shift for +10 K at 1300 K, 2.8 eV: 10.0 %
checks complete
```
